\section*{Injecting Monte Carlo carriers from a thermal contact with flux-weighted velocities}

\section{The result}

A thermal contact at temperature $T$ injects carriers of mass $m$ through a plane. With $s=\sqrt{kT/m}$, where $k$ is Boltzmann's constant, the normal velocity of an injected carrier must be drawn from
\begin{equation}
g(v)=\frac{v}{s^2}\,e^{-v^2/2s^2}\quad(v>0),\qquad v=s\sqrt{-2\ln U},
\label{eq:rule}
\end{equation}
where $U$ is uniform on $(0,1)$. The mean normal energy is then $\langle mv^2/2\rangle=kT$. Ordinary Maxwell sampling, which takes $v=s|G|$ with $G$ a standard Gaussian number, gives $kT/2$, half the correct value. The two velocities tangential to the plane are Gaussian in both schemes and add $kT$. The total kinetic energy per injected carrier is therefore $2kT$ in the correct scheme and $\tfrac32kT$ in the other, a deficit of one quarter.

These statements assume a non-degenerate contact without drift and an isotropic parabolic band. In all comparisons below, both schemes inject carriers at the same, correct rate.

\section{A contact with two speeds}

Let the contact hold carriers that approach the plane with speed 1 or speed 3, in arbitrary units, with one carrier of each kind per unit length. Let the mass be 1. In one unit of time a slow carrier crosses if it starts within distance 1 of the plane, and a fast one if it starts within distance 3. On average one slow and three fast carriers cross, so the rate is 4.

The mean energy of the approaching carriers inside the contact is
\begin{equation}
\frac12\,\frac{1^2+3^2}{2}=2.5 ,
\end{equation}
whereas the mean energy of those that cross is
\begin{equation}
\frac12\,\frac{1\cdot1^2+3\cdot3^2}{4}=3.5 .
\end{equation}
The crossing event selects fast carriers. Drawing speeds from the population of the contact misses this selection.

The mistake also changes the density. A steady stream with rate $R_v$ and speed $v$ has $R_v/v$ carriers per unit length. The correct stream gives $1/1+3/3=2$, the density of approaching carriers in the contact. If four carriers per unit time are injected with equal shares of the two speeds, the density is $2/1+2/3=8/3$. There are too many slow carriers, and they linger.

Finally, the fast carriers that cross start anywhere between 0 and 3 behind the plane with equal probability. At the end of the step they are spread evenly between 0 and 3 in front of it. New carriers must not all be placed on the plane.

\section{The general rule}

Let $n_0$ be the carrier density in the contact. The density of carriers with normal velocity in $dv$ is
\begin{equation}
n_0f(v)\,dv,\qquad f(v)=\frac{1}{\sqrt{2\pi}\,s}\,e^{-v^2/2s^2}.
\end{equation}
In a time $dt$, those with $v>0$ cross an area $A$ if they start within $v\,dt$ of it. Their number is $n_0A\,dt\,v f(v)\,dv$. The total flux is
\begin{equation}
R=n_0\int_0^\infty vf\,dv
=\frac{n_0}{\sqrt{2\pi}\,s}\Bigl[-s^2e^{-v^2/2s^2}\Bigr]_0^\infty
=\frac{n_0s}{\sqrt{2\pi}} .
\label{eq:rate}
\end{equation}
Dividing $n_0vf$ by $R$ gives the density $g$ of Eq.~\eqref{eq:rule}. Its cumulative distribution is $1-e^{-v^2/2s^2}$. Setting this equal to $1-U$, which is also uniform, and solving for $v$ gives the sampling formula.

In terms of the scaled energy $\varepsilon=mv^2/2kT=v^2/2s^2$ we have $d\varepsilon=v\,dv/s^2$, so
\begin{equation}
g\,dv=e^{-\varepsilon}\,d\varepsilon,\qquad
\langle\varepsilon\rangle=\int_0^\infty\varepsilon e^{-\varepsilon}d\varepsilon=1 .
\label{eq:exp}
\end{equation}
The ordinary sampler has density $2f$ on $v>0$. With $v=s\sqrt{2\varepsilon}$ and $dv=s\,d\varepsilon/\sqrt{2\varepsilon}$,
\begin{equation}
2f\,dv=\frac{e^{-\varepsilon}}{\sqrt{\pi\varepsilon}}\,d\varepsilon,\qquad
\langle\varepsilon\rangle=\frac{\Gamma(3/2)}{\sqrt\pi}=\frac12 .
\label{eq:ord}
\end{equation}
The factor $1/\sqrt{\varepsilon}$ is the excess of slow carriers. Since $g\propto vf$, ordinary samples can be repaired by giving each a weight proportional to $v$.

One time step of length $\Delta t$ is as follows.
\begin{enumerate}
\item Advance the carriers already present and delete those that leave through a contact.
\item Draw the number of new carriers from a Poisson distribution with mean $RA\,\Delta t$. This law holds because carriers in a non-degenerate contact are independent.
\item Give each a normal velocity from Eq.~\eqref{eq:rule} and two tangential velocities $sG$.
\item Draw $r$ uniformly on $(0,1)$ and place the carrier at distance $v r\Delta t$ from the contact. In a field, advance it from the plane for the time $r\Delta t$ instead.
\end{enumerate}

The rule can be checked against actual crossings. In a test, $2.4$ million carriers with Gaussian velocities were spread evenly over a depth $6s\Delta t$ behind a plane and moved for one step. Those that crossed had a mean normal energy of $1.002\,kT$. The largest difference between their cumulative speed distribution and that of $400\,000$ flux-weighted samples was $0.0019$. For ordinary samples it was $0.303$. The latter value can be derived: the two cumulative distributions differ most where their densities are equal, $\sqrt{2/\pi}=v/s$, and there the difference is $\mathrm{erf}(1/\sqrt\pi)-(1-e^{-1/\pi})\approx0.30$.

\section{Density between two contacts}

Place two identical contacts at the ends of a field-free, collisionless box of length $L$. In the steady state each stream has the velocity-resolved density
\begin{equation}
\frac{R\,g(v)}{v}=\frac{n_0s}{\sqrt{2\pi}}\,\frac{e^{-v^2/2s^2}}{s^2}=n_0f(v),
\end{equation}
which integrates to $n_0/2$ over $v>0$. The two streams together form the full Maxwellian with density $n_0$. This removes an apparent contradiction: carriers have a mean normal energy $kT$ when counted at a crossing, and $kT/2$ when counted in a volume, because fast carriers spend less time there.

For ordinary sampling the steady density would be $R\int_0^\infty(2f/v)\,dv$, which diverges at $v\to0$. To see what happens in a finite time, start with an empty box. A carrier of speed $v$ is present if its age is below $L/v$, so after time $t$ the expected number is
\begin{equation}
N(t)=2RA\int_0^\infty 2f(v)\,\min(L/v,\,t)\,dv .
\end{equation}
Put $u=v/s$, $\tau=st/L$ and $N_0=n_0AL$. The prefactors combine to $\frac{2}{\sqrt{2\pi}}\sqrt{\frac2\pi}=\frac2\pi$, and
\begin{equation}
\frac{N}{N_0}=\frac2\pi\left[\int_0^{1/\tau}\tau e^{-u^2/2}du+\int_{1/\tau}^\infty\frac{e^{-u^2/2}}{u}\,du\right].
\end{equation}
For $\tau\gg1$ the first integral tends to 1. In the second, let $w=u^2/2$ and $\delta=1/2\tau^2$. Integration by parts gives
\begin{equation}
\frac12\int_\delta^\infty\frac{e^{-w}}{w}dw
=\frac12\left[-e^{-\delta}\ln\delta+\int_\delta^\infty e^{-w}\ln w\,dw\right]
\to\frac12\left[\ln(2\tau^2)-\gamma\right],
\end{equation}
because $\int_0^\infty e^{-w}\ln w\,dw=-\gamma$, with $\gamma\approx0.577$ Euler's constant. Hence
\begin{equation}
\frac{N}{N_0}\simeq\frac2\pi\left[\ln\frac{st}{L}+1+\frac{\ln2-\gamma}{2}\right].
\label{eq:log}
\end{equation}
With the field held at zero, the density never settles. The normal energy in the box does: a factor $u^2/2$ in the integrand removes the singularity and leaves $\frac2\pi\int_0^\infty\frac u2e^{-u^2/2}du=\frac1\pi$, in units of $N_0kT$, instead of the correct $\frac12$.

\section{A barrier in front of the contact}

Suppose a carrier must climb a potential barrier $\psi=b\,kT$ without collisions. It passes if $\varepsilon>b$. From Eqs.~\eqref{eq:exp} and \eqref{eq:ord} the transmitted fractions are
\begin{equation}
P_{\rm flux}=\int_b^\infty e^{-\varepsilon}d\varepsilon=e^{-b},\qquad
P_{\rm ord}=\int_b^\infty\frac{e^{-\varepsilon}}{\sqrt{\pi\varepsilon}}d\varepsilon=\mathrm{erfc}\sqrt b .
\label{eq:pass}
\end{equation}
For $b\to0$ both tend to 1 and the currents agree. For a high barrier write $\varepsilon=b+\eta$ and expand $\varepsilon^{-1/2}\simeq b^{-1/2}(1-\eta/2b)$:
\begin{equation}
P_{\rm ord}\simeq\frac{e^{-b}}{\sqrt{\pi b}}\left(1-\frac1{2b}\right),\qquad
\frac{P_{\rm flux}}{P_{\rm ord}}\simeq\sqrt{\pi b}\left(1+\frac{1}{2b}\right).
\label{eq:ratio}
\end{equation}
The ordinary sampler underestimates the current by a factor that grows as $\sqrt b$.

The normal energy left above the barrier behaves differently. For flux sampling $\eta$ again has density $e^{-\eta}$, so its mean is 1 for any $b$. For ordinary sampling, integration by parts in $u=\sqrt{2\varepsilon}$ gives
\begin{equation}
\sqrt{\frac2\pi}\int_{\sqrt{2b}}^\infty\frac{u^2}{2}e^{-u^2/2}du
=\sqrt{\frac b\pi}\,e^{-b}+\frac12\,\mathrm{erfc}\sqrt b .
\end{equation}
Dividing by the transmitted fraction and subtracting $b$,
\begin{equation}
\langle\eta\rangle_{\rm ord}=\frac12+\sqrt{\frac b\pi}\,\frac{e^{-b}}{\mathrm{erfc}\sqrt b}-b .
\label{eq:excess}
\end{equation}
This is $\frac12$ at $b=0$. For large $b$ the expansion used above gives $(1-1/b)/(1-1/2b)\simeq1-1/2b$, which tends to 1. Behind a high barrier the energy per carrier looks nearly right while the current is badly wrong, so that energy alone is a poor check of the injector.

\section{Charge and heat through a Schottky contact}

Take a metal on an n-type semiconductor under forward bias $V$. The thermal contact is the neutral edge of the depletion layer. Let $\zeta$ be the height of the conduction-band edge above the Fermi level there, and $\phi_B$ the barrier seen from the metal Fermi level. Then $\psi=\phi_B-\zeta-qV$ and $n_0=N_ce^{-\zeta/kT}$ with $N_c=2(2\pi mkT/h^2)^{3/2}$. The magnitude of the current density is
\begin{align}
J&=qR\,e^{-\psi/kT}
=q\,\frac{2(2\pi mkT)^{3/2}}{h^3}\sqrt{\frac{kT}{2\pi m}}\;e^{-(\zeta+\psi)/kT}\nonumber\\
&=\frac{4\pi qmk^2}{h^3}\,T^2e^{-(\phi_B-qV)/kT}=A^*T^2e^{-(\phi_B-qV)/kT}.
\end{align}
Correct injection thus reproduces the Richardson law. Emission from the metal subtracts a fraction $e^{-qV/kT}$, which is $4\times10^{-9}$ below.

On average, a carrier reaches the metal with energy $\phi_B$, plus $kT$ of normal and $kT$ of tangential energy, measured from the metal Fermi level. The energy flow is
\begin{equation}
Q=\frac Jq\,(\phi_B+2kT).
\end{equation}

\section{Numbers for a gate on GaAs}

The parameters are rough typical values for a metal gate on n-type GaAs: $m=0.067\,m_0$, relative permittivity $12.9$, $\phi_B=0.75$~eV and $n_0=10^{16}$~cm$^{-3}$. The temperature is 300~K, the bias 0.50~V, the area 10~$\mu$m$^2$ and the step 20~fs. Then $kT=25.85$~meV and $s=2.605\times10^7$~cm/s. Equation~\eqref{eq:rate} gives
\begin{equation}
R=\frac{10^{16}\times2.605\times10^7}{2.507}=1.039\times10^{23}\ \mathrm{cm^{-2}\,s^{-1}},
\end{equation}
and $R\times10^{-7}\,\mathrm{cm^2}\times2\times10^{-14}\,\mathrm s\approx208$ carriers per step. Their mean normal energy is 25.85~meV, against 12.93~meV from ordinary sampling.

\emph{Box.} With $L=100$~nm the box should hold $10^4$ carriers. It was started empty, run for 40~ps with the field held at zero, and averaged over the last half. Flux sampling gave a density of $0.997\,n_0$ and a normal energy of $0.503\,kT$ per carrier. A small deficit is expected, because the slowest carriers have not yet crossed: the missing fraction is about $L/(\sqrt{2\pi}\,st)$, or 0.5\% on average here. Ordinary sampling gave $3.44\,n_0$. At the end $st/L\approx104$, and averaging the logarithm over the last half lowers it by $0.31$, so Eq.~\eqref{eq:log} predicts
\begin{equation}
\frac2\pi\,(4.65-0.31+1.06)\approx3.44 .
\end{equation}
The energy per carrier was only $0.092\,kT$.

\emph{Barrier.} Here $\zeta=0.09755$~eV, so $\psi=0.75-0.09755-0.50\approx0.1525$~eV and $b=5.90$. Equation~\eqref{eq:pass} gives $P_{\rm flux}=2.75\times10^{-3}$ and $P_{\rm ord}=5.94\times10^{-4}$. In a test, two million trajectories per sampler were integrated through the parabolic depletion potential, and gave $2.78\times10^{-3}$ and $5.70\times10^{-4}$. About 5500 and 1200 carriers are expected to pass, so the counting noise is 1.3\% and 2.9\%; the deviations are 1.3\% and 4\%. The ratio of the formulas is 4.62, and the expansion \eqref{eq:ratio} gives 4.67. The normal energy left above the barrier is $kT$ for flux sampling and $0.94\,kT$ for ordinary sampling.

\emph{Flows.} The correct current density is 45.7~A/cm$^2$ ($4.57\times10^5$~A/m$^2$); ordinary sampling gives 9.9~A/cm$^2$. The energy flow to the metal is
\begin{equation}
Q=45.74\,(0.75+0.0517)\approx36.7\ \mathrm{W/cm^2},
\end{equation}
against 7.9~W/cm$^2$. Of the correct value the bias supplies $JV\approx22.9$~W/cm$^2$. The remaining 13.8~W/cm$^2$ is drawn as heat on the semiconductor side of the circuit: about half, $J\psi/q$, in climbing the barrier, and roughly the other half at the back contact, where carriers rise from the Fermi level into the band.

\section{Where the model departs from a real contact}

In a real gate of this kind the barrier top is lowered by the image force and is thin enough for tunnelling. In the depletion approximation the peak field is 0.021~MV/cm. The lowering is then about 15~meV, which multiplies the current by 1.8 if 0.75~eV is the barrier without lowering. A WKB estimate of tunnelling, with full transmission above the barrier, multiplies it by 1.5. This estimate leaves out quantum reflection at the barrier top and at the metal, which works the other way. Its size depends on how the metal side is modelled and is not computed here. The two factors must therefore not be read as a net increase; they indicate how uncertain the absolute current is. In these estimates, without reflection, the ratio between the samplers is less sensitive: it changes from 4.62 to 4.42 with lowering and to 4.46 with tunnelling, each taken alone. At 350~K, with barrier and bias held fixed, the current is 5.4 times larger.

Collisions are also omitted. For a rough mobility of 7000~cm$^2$/(V\,s) the mean free path is 111~nm, while the depletion layer is 147~nm wide, so many carriers scatter on the way. The last $kT$ below the barrier top occupies about 12.5~nm for a sharp top, estimated as $kT$ divided by the force at the peak field, and about 20~nm once the image force rounds the top. Both are short against the mean free path, which favours thermionic emission as the limit on the current. Scattering would also redistribute the velocities of wrongly injected carriers. The factor 4.62 and the logarithmic growth of the density therefore belong to collisionless flight in a prescribed potential. Collisions that thermalise the carriers before the barrier top bring the factor closer to 1; by how much is not computed here.

The growth also requires that the charge of the carriers be ignored. Against a fixed doping $n_0$, an excess of $2.44\,n_0$ spread evenly over the box would raise the electron energy at its middle by $q^2(2.44\,n_0)L^2/8\epsilon_s\approx1.7\,kT$, where $\epsilon_s$ is the permittivity of GaAs. A hump this high never builds up, because a much smaller one already turns the slowest carriers back: the self-consistent collisionless steady state has a hump of about $0.07\,kT$ and a mean density of about $1.2\,n_0$. The density of $3.44\,n_0$ is thus a result for zero field and not a prediction for a real device.

Degeneracy changes the energy law. Summing the Fermi distribution over tangential energies replaces $e^{-\varepsilon}$ by $\ln(1+e^{\eta_F-\varepsilon})$, where $\eta_F$ is the Fermi level above the band edge in units of $kT$. At this doping the mean normal energy rises by 0.3\%. In a heavily doped contact both the exponential law and the rate in Eq.~\eqref{eq:rate} fail. The rate is then proportional to the integral of this weight over $\varepsilon$, and the normal energy must be drawn from the weight instead. The tangential velocities are then no longer Gaussian or independent of the normal one, so they must be drawn from the Fermi distribution at the chosen normal energy.

For a nonparabolic band, let $p_n$ and $p_t$ be the normal and tangential crystal momenta. Since $v=\partial E/\partial p_n$, the crossing weight at fixed $p_t$ is $v\,e^{-E/kT}dp_n=e^{-E/kT}dE$. If $E$ rises steadily with $p_n$ from its minimum, the mean energy above that minimum is still $kT$. The tangential part changes: for $E(1+\alpha E)=p^2/2m$ one has $p_t\,dp_t\propto(1+2\alpha E)\,dE$, and its mean is $kT(1+4\alpha kT)/(1+2\alpha kT)$. With $\alpha=0.64$~eV$^{-1}$, a rough value for GaAs, this is $1.032\,kT$. The velocity formula in Eq.~\eqref{eq:rule} then no longer holds, and neither does the relation between rate and density in Eq.~\eqref{eq:rate}. One draws the tangential energy $E_t$ with weight $(1+2\alpha E_t)e^{-E_t/kT}$ and the normal energy above it from the exponential law. The band then gives $p_t$, $p_n$ and the normal velocity $\partial E/\partial p_n$, which depends on both energies. The remaining figures for this example are in the numerical output.

\section*{Computed values}
\begin{verbatim}
Temperature: 300 K
Effective mass: 0.067 m0
Relative permittivity: 12.9
Metal barrier phi_b: 0.75 eV
Forward bias: 0.5 V
Doping n0: 1e+16 cm^-3
Contact area: 10 um^2
Time step: 20 fs
Thermal energy kT: 25.85 meV
Velocity scale s: 2.605e+07 cm/s
Injected flux: 1.039e+23 cm^-2 s^-1
Mean carriers injected per step: 207.9
Normal energy, flux law: 25.85 meV
Normal energy, ordinary law: 12.93 meV
Normal energy, reservoir crossers: 1.002 kT
Normal energy, flux sampler: 0.9997 kT
Normal energy, ordinary sampler: 0.5009 kT
Normal energy, ordinary reweighted by v: 1.001 kT
KS distance crossers/flux sampler: 0.0019
KS distance crossers/ordinary sampler: 0.3029
Box length: 100 nm
Box run duration: 40 ps
Equilibrium carriers in box: 1e+04
Box density, flux sampler, last half: 0.9968 n0
Box density, ordinary, last half: 3.439 n0
Box density, ordinary, formula: 3.438 n0
Box normal energy per carrier, flux: 0.5031 kT
Box normal energy per carrier, ordinary: 0.09229 kT
Conduction edge above Fermi level: 0.09755 eV
Remaining barrier psi: 0.1525 eV
Barrier b = psi/kT: 5.897
Depletion width W: 147.4 nm
Pass fraction, flux: formula 2.747e-03, flights 2.783e-03
Pass fraction, ordinary: formula 5.941e-04, flights 5.700e-04
Current ratio flux/ordinary: 4.624
Energy above barrier, flux: formula 1 kT, flights 0.985 kT
Same, ordinary: formula 0.938 kT, flights 0.935 kT
Richardson constant A*: 8.052 A cm^-2 K^-2
Current density, flux: 45.74 A/cm^2
Current density, ordinary: 9.892 A/cm^2
Heat flow to metal, flux: 36.67 W/cm^2
Heat flow to metal, ordinary: 7.915 W/cm^2
Peak field: 0.02068 MV/cm
Image-force lowering: 15.19 meV
Current factor from lowering: 1.8
Flux/ordinary ratio with lowering: 4.417
Current factor from WKB tunnelling: 1.52
Flux/ordinary ratio with tunnelling: 4.46
Normal energy with degeneracy: 1.00287 kT
Nonparabolicity alpha (rough): 0.64 1/eV
Normal energy, nonparabolic: 1.00000 kT
Tangential energy, nonparabolic: 1.03203 kT
L valley (rough): mass 0.56 m0, gap 0.29 eV
L/Gamma population ratio: 0.0003246
Mobility (rough): 7000 cm^2/(V s)
Mean free path: 110.9 nm
Length of last kT below barrier top: 12.5 nm
Reverse/forward emission: 3.984e-09
Current factor 350 K / 300 K: 5.418
\end{verbatim}
